# Complex-Energy Tetrahedron Green Functions by Stable Logarithmic Divided Differences: a numerical check

```python
"""
Result under test: for a band energy e interpolated linearly in a tetrahedron
with corner energies e_1..e_4, and Im z > 0, the volume averages are
    G   = <1/(z-e)>         = -3 F2[e_1,e_2,e_3,e_4]
    w_i = <lambda_i/(z-e)>  =    F3[e_1,e_2,e_3,e_4,e_i]
where F_p(e) = (z-e)^p ln(z-e), [...] is a divided difference in e, and
lambda_i are barycentric coordinates.  A recursion combined with a series for
compact groups of nodes keeps both accurate for (nearly) equal corners.
Symbols: u = z-e, t = hopping, eta = Im z, N = mesh points per axis.
Energies are in eV, Green functions in 1/eV.
"""
from itertools import permutations
from math import comb, factorial
import numpy as np
import mpmath as mp
from scipy.interpolate import BSpline
from scipy.special import j0

SERIES_TERMS = 56


def harmonic(n):
    return sum(1.0 / k for k in range(1, n + 1))


def taylor_coefficient(n, p, log_mid):
    if n <= p:
        return (-1)**n * comb(p, n) * (log_mid + harmonic(p) - harmonic(p - n))
    return (-1)**(p + 1) * (factorial(p) * factorial(n - p - 1) / factorial(n))


def compact_group(u_group, mid, p):
    """Divided difference of F_p for nodes close together compared with |mid|."""
    m = len(u_group) - 1
    q = [(mid - u) / mid for u in u_group]
    h = [np.ones_like(mid) for _ in q]
    log_mid = np.log(mid)
    total = taylor_coefficient(m, p, log_mid) * h[m]
    for k in range(1, SERIES_TERMS + 1):
        h[0] = q[0] * h[0]
        for j in range(1, m + 1):
            h[j] = h[j - 1] + q[j] * h[j]
        total = total + taylor_coefficient(m + k, p, log_mid) * h[m]
    return total * (mid**(p - m) if p >= m else 1.0 / mid)


def log_difference(nodes, z, p):
    """F_p[nodes], order p+1, for rows of p+2 nodes; any coincidences allowed."""
    u = np.reshape(z, (-1, 1)) - np.sort(np.atleast_2d(nodes), axis=1)
    scale = np.abs(u).max(axis=1)
    u = (u / scale[:, None]).T
    table = [x**p * np.log(x) for x in u]
    for m in range(1, p + 2):
        new = []
        for i in range(p + 2 - m):
            first, last = u[i], u[i + m]
            mid = 0.5 * (first + last)
            near = np.abs(first - last) <= np.abs(mid)
            far = ~near
            value = np.empty_like(mid)
            value[far] = ((table[i + 1][far] - table[i][far])
                          / (first[far] - last[far]).real)
            if near.any():
                group = [x[near] for x in u[i:i + m + 1]]
                value[near] = compact_group(group, mid[near], p)
            new.append(value)
        table = new
    return table[0] / scale


def green(corners, z):
    return -3 * log_difference(corners, z, 2)


def corner_weights(corners, z):
    c = np.atleast_2d(corners)
    return np.array([log_difference(np.column_stack([c, c[:, i]]), z, 3)
                     for i in range(4)]).T


def explicit_terms(corners, z):
    """The four terms of the distinct-corner formula in plain double precision."""
    c = np.atleast_2d(corners)
    terms = []
    for i in range(4):
        u = np.ravel(z) - c[:, i]
        den = np.prod([c[:, i] - c[:, j] for j in range(4) if j != i], axis=0)
        terms.append(-3 * u**2 * np.log(u) / den)
    return np.array(terms)


def quadrature(corners, z, n=56):
    """G and the four weights from the defining volume integral."""
    x, w = np.polynomial.legendre.leggauss(n)
    x, w = (x + 1) / 2, w / 2
    r, s, v = np.meshgrid(x, x, x, indexing="ij")
    volume = 6 * r**2 * s * w[:, None, None] * w[None, :, None] * w[None, None, :]
    lam = [1 - r, r * (1 - s), r * s * (1 - v), r * s * v]
    integrand = volume / (z - sum(a * b for a, b in zip(lam, corners)))
    return integrand.sum(), np.array([(a * integrand).sum() for a in lam])


# One tetrahedron: formula and weights against the volume integral
corners = np.array([0.0, 0.2, 0.5, 0.9])
z_one = 0.4 + 0.2j
g_quad, w_quad = quadrature(corners, z_one)
g_one = green(corners, z_one)[0]
w_one = corner_weights(corners, z_one)[0]
terms = explicit_terms(corners, z_one)[:, 0]
assert abs(g_one - g_quad) < 1e-9 * abs(g_quad)
assert abs(terms.sum() - g_quad) < 1e-9 * abs(g_quad)
assert np.max(np.abs(w_one - w_quad)) < 1e-9 * abs(g_quad)
assert abs(w_one.sum() - g_one) < 1e-12 * abs(g_one)
assert abs((w_one * (z_one - corners)).sum() - 1) < 1e-12
print(f"one tetrahedron: corners {corners} eV, z = {z_one} eV")
for i in range(4):
    print(f"  corner {i+1}: log term {terms[i]:.6f}, weight {w_one[i]:.6f} 1/eV")
print(f"  G formula {g_one:.8f} 1/eV")
print(f"  G volume quadrature {g_quad:.8f} 1/eV")

# Closed confluent limits against the volume integral
a, b, c = 0.1, 0.5, 0.9
zc = 0.3 + 0.2j
A, B, C, D = zc - a, zc - b, zc - c, b - a
triple = -3 * (B**2 * np.log(B / A) + A * D - 1.5 * D**2) / D**3
two_pairs = 3 * (A + B - 2 * A * B * np.log(A / B) / D) / D**2
one_pair = -3 * (-(2 * A * np.log(A) + A) / ((a - b) * (a - c))
                 - A**2 * np.log(A) * (1 / ((a - b)**2 * (a - c))
                                       + 1 / ((a - b) * (a - c)**2))
                 + B**2 * np.log(B) / ((b - a)**2 * (b - c))
                 + C**2 * np.log(C) / ((c - a)**2 * (c - b)))
print(f"confluent limits: a, b, c = {a}, {b}, {c} eV, z = {zc} eV")
for name, nodes, closed in [("a,a,b,c", [a, a, b, c], one_pair),
                            ("a,a,b,b", [a, a, b, b], two_pairs),
                            ("a,a,a,b", [a, a, a, b], triple),
                            ("a,a,a,a", [a, a, a, a], 1 / A)]:
    direct = quadrature(nodes, zc)[0]
    assert abs(closed - direct) < 1e-9 * abs(direct)
    assert abs(green(nodes, zc)[0] - direct) < 1e-9 * abs(direct)
    print(f"  corners {name}: G = {closed:.6f} 1/eV")


# Rounding errors over many scales, against 150-digit arithmetic
def high_precision_difference(nodes, z, p):
    total = mp.mpc(0)
    for i, x in enumerate(nodes):
        den = mp.mpf(1)
        for j, y in enumerate(nodes):
            if j != i:
                den *= x - y
        total += (z - x)**p * mp.log(z - x) / den
    return total


mp.mp.dps = 150
rng = np.random.default_rng(7)
cases = 200
worst_g = worst_w = 0.0
for _ in range(cases):
    e = 0.3 + rng.choice([-1, 1], 4) * 10**rng.uniform(-12, 0, 4)
    energy = e[0] + rng.choice([-1, 1]) * 10**rng.uniform(-12, 0.5)
    z = complex(energy, 10**rng.uniform(-12, 0.5))
    e_mp, z_mp = [mp.mpf(float(x)) for x in e], mp.mpc(z)
    g_ref = complex(-3 * high_precision_difference(e_mp, z_mp, 2))
    w_ref = np.array([complex(high_precision_difference(
        e_mp + [x + mp.mpf(10)**(-40)], z_mp, 3)) for x in e_mp])
    worst_g = max(worst_g, abs(green(e, z)[0] - g_ref) / abs(g_ref))
    worst_w = max(worst_w, np.max(np.abs(corner_weights(e, z)[0] - w_ref)) / abs(g_ref))
assert worst_g < 1e-12 and worst_w < 1e-12
print(f"stable algorithm, {cases} random cases, corner offsets 1e-12 to 1 eV:")
print(f"  worst error relative to |G|: G {worst_g:.1e}, weights {worst_w:.1e}")

# Error growth of the explicit sum as corners approach one another
z_ring = 0.3 + 0.5 * np.exp(1j * np.linspace(0.2, np.pi - 0.2, 200))
print("explicit sum, worst relative error at corner gap 1e-3 and 1e-5 eV:")
for count, pattern, fixed in [(2, [0, 1], [0.7, 1.1]), (3, [0, 1, 2.3], [0.9]),
                              (4, [0, 1, 2.3, 3.7], [])]:
    errors = []
    for gap in (1e-3, 1e-5):
        e = np.concatenate([0.3 + gap * np.array(pattern), fixed])
        exact = green(e, z_ring)
        errors.append(np.max(np.abs(explicit_terms(e, z_ring).sum(0) / exact - 1)))
    power = np.log10(errors[1] / errors[0]) / 2
    assert abs(power - (count - 1)) < 0.4
    print(f"  {count} close corners: {errors[0]:.1e}, {errors[1]:.1e}; power {power:.2f}")

# Retarded limit against the normalized quadratic B-spline
spline = BSpline.basis_element(corners, extrapolate=False)
print("density of states of the first tetrahedron (1/eV):")
for energy in (0.1, 0.4, 0.7):
    dos = -green(corners, energy + 1e-12j)[0].imag / np.pi
    dos_spline = 3 * float(spline(energy)) / (corners[-1] - corners[0])
    assert abs(dos - dos_spline) < 1e-9
    print(f"  E = {energy} eV: Green function {dos:.6f}, B-spline {dos_spline:.6f}")


# Simple cubic band e(k) = -2t (cos kx + cos ky + cos kz)
def time_integral(z, characteristic):
    """-i times the integral over s > 0 of exp(i z s) characteristic(s)^3."""
    panels = int(np.ceil(20 / z.imag))
    x, w = np.polynomial.legendre.leggauss(16)
    s = (2 * np.arange(panels)[:, None] + 1 + x[None, :]).ravel()
    return -1j * np.sum(np.tile(w, panels) * np.exp(1j * z * s) * characteristic(s)**3)


def axis_energy(N, t):
    return -2 * t * np.cos(2 * np.pi * np.arange(N) / N)


def true_band(z, t):
    return time_integral(z, lambda s: j0(2 * t * s))


def interpolated_band(z, N, t):
    f = axis_energy(N, t)

    def characteristic(s):
        return sum(np.exp(-0.5j * s * (p + q)) * np.sinc(s * (q - p) / (2 * np.pi))
                   for p, q in zip(f, np.roll(f, -1))) / N
    return time_integral(z, characteristic)


def mesh_energies(N, t):
    f = axis_energy(N, t)
    return f[:, None, None] + f[None, :, None] + f[None, None, :]


def tetrahedra(N, t):
    energy = mesh_energies(N, t)
    for order in permutations(range(3)):
        shift, path = [0, 0, 0], [energy.ravel()]
        for axis in order:
            shift[axis] -= 1
            path.append(np.roll(energy, tuple(shift), axis=(0, 1, 2)).ravel())
        yield np.array(path).T


def zone_green(z, N, t):
    return np.mean([green(block, z).mean() for block in tetrahedra(N, t)])


hopping, energy = 0.25, 0.2
meshes = (8, 16, 32)
print(f"simple cubic band: t = {hopping} eV, E = {energy} eV, "
      f"band {-6*hopping} to {6*hopping} eV")
for eta in (0.01, 0.3):
    z = complex(energy, eta)
    exact = true_band(z, hopping)
    print(f" eta = {eta} eV: true-band G = {exact:.6f} 1/eV, "
          f"-Im G/pi = {-exact.imag/np.pi:.6f} 1/eV")
    errors = []
    for N in meshes:
        g = zone_green(z, N, hopping)
        assert abs(g - interpolated_band(z, N, hopping)) < 1e-9 * abs(g)
        plain = np.mean(1 / (z - mesh_energies(N, hopping)))
        errors.append(abs(g - exact) / abs(exact))
        plain_error = abs(plain - exact) / abs(exact)
        print(f"  N = {N}: tetrahedron G = {g:.6f} 1/eV; relative error "
              f"{errors[-1]:.2e}, point sum {plain_error:.2e}")
    if eta == 0.01:
        assert errors[-1] < errors[0] / 4
        assert errors[-1] < plain_error
    else:
        convergence = np.log(errors[0] / errors[-1]) / np.log(meshes[-1] / meshes[0])
        assert 1.7 < convergence < 2.3
        assert plain_error < errors[-1]
        shrink = (2 * np.pi / meshes[-1])**2 / 12
        residual = abs(g - true_band(z, hopping * (1 - shrink))) / abs(exact)
        assert residual < 0.1 * errors[-1]
        print(f"  convergence power in mesh step: {convergence:.3f}")
        print(f"  N = {meshes[-1]}: band shrink h^2/12 = {shrink:.3e}; "
              f"relative error left after it {residual:.1e}")

# Failure of the explicit sum on the symmetric mesh
N = 16
z = complex(energy, 0.01)
blocks = np.concatenate(list(tetrahedra(N, hopping)))
smallest_gap = np.diff(np.sort(blocks, axis=1), axis=1).min(axis=1)
stable = green(blocks, z)
with np.errstate(all="ignore"):
    explicit = explicit_terms(blocks, z).sum(axis=0)
    finite = np.isfinite(explicit)
    wrong = finite & (np.abs(explicit - stable) > 1e-6 * np.abs(stable))
failed = ~finite | wrong
assert np.all(np.isfinite(stable))
assert failed.any() and smallest_gap[failed].max() < 1e-8
print(f"explicit sum on the N = {N} mesh, eta = {z.imag} eV:")
print(f"  tetrahedra {len(blocks)}, with a corner gap below 1e-12 eV "
      f"{np.sum(smallest_gap < 1e-12)}")
print(f"  not finite {np.sum(~finite)}, finite but wrong by over 1e-6 {np.sum(wrong)}")
print(f"  smallest corner gap of each failed tetrahedron: at most {smallest_gap[failed].max():.1e} eV")
print("checks complete")
```

It prints:

```
one tetrahedron: corners [0.  0.2 0.5 0.9] eV, z = (0.4+0.2j) eV
  corner 1: log term -5.691663-2.437244j, weight 0.250891-0.872025j 1/eV
  corner 2: log term 4.487990+7.216368j, weight 0.157391-0.950007j 1/eV
  corner 3: log term 6.315687-0.055934j, weight -0.059856-0.984584j 1/eV
  corner 4: log term -5.026672-8.376376j, weight -0.263085-0.846569j 1/eV
  G formula 0.08534151-3.65318571j 1/eV
  G volume quadrature 0.08534151-3.65318571j 1/eV
confluent limits: a, b, c = 0.1, 0.5, 0.9 eV, z = (0.3+0.2j) eV
  corners a,a,b,c: G = -0.974083-3.490893j 1/eV
  corners a,a,b,b: G = 0.000000-4.280972j 1/eV
  corners a,a,a,b: G = 1.609514-3.750000j 1/eV
  corners a,a,a,a: G = 2.500000-2.500000j 1/eV
stable algorithm, 200 random cases, corner offsets 1e-12 to 1 eV:
  worst error relative to |G|: G 4.6e-15, weights 5.1e-15
explicit sum, worst relative error at corner gap 1e-3 and 1e-5 eV:
  2 close corners: 2.6e-12, 2.3e-10; power 0.98
  3 close corners: 6.9e-10, 4.3e-06; power 1.90
  4 close corners: 1.3e-07, 7.6e-02; power 2.89
density of states of the first tetrahedron (1/eV):
  E = 0.1 eV: Green function 0.333333, B-spline 0.333333
  E = 0.4 eV: Green function 2.476190, B-spline 2.476190
  E = 0.7 eV: Green function 0.476190, B-spline 0.476190
simple cubic band: t = 0.25 eV, E = 0.2 eV, band -1.5 to 1.5 eV
 eta = 0.01 eV: true-band G = 0.305612-1.780299j 1/eV, -Im G/pi = 0.566687 1/eV
  N = 8: tetrahedron G = 0.357573-1.850251j 1/eV; relative error 4.82e-02, point sum 2.81e-01
  N = 16: tetrahedron G = 0.309539-1.807168j 1/eV; relative error 1.50e-02, point sum 1.13e+00
  N = 32: tetrahedron G = 0.307128-1.786678j 1/eV; relative error 3.63e-03, point sum 2.40e-01
 eta = 0.3 eV: true-band G = 0.250554-1.346068j 1/eV, -Im G/pi = 0.428467 1/eV
  N = 8: tetrahedron G = 0.273043-1.392675j 1/eV; relative error 3.78e-02, point sum 7.43e-03
  N = 16: tetrahedron G = 0.255949-1.357766j 1/eV; relative error 9.41e-03, point sum 1.61e-05
  N = 32: tetrahedron G = 0.251892-1.348989j 1/eV; relative error 2.35e-03, point sum 7.23e-10
  convergence power in mesh step: 2.005
  N = 32: band shrink h^2/12 = 3.213e-03; relative error left after it 3.2e-06
explicit sum on the N = 16 mesh, eta = 0.01 eV:
  tetrahedra 24576, with a corner gap below 1e-12 eV 5760
  not finite 1222, finite but wrong by over 1e-6 4538
  smallest corner gap of each failed tetrahedron: at most 4.4e-16 eV
checks complete
```
